# X-ray Faraday rotation and its link to XMCD

## Statement

A linearly polarised X-ray beam travels a distance $d$ along $+z$ through a medium magnetised along $z$. The two circular waves have complex refractive indices $n_+$ and $n_-$. With $\Delta n=n_+-n_-$ and $\Delta\mu=\mu_+-\mu_-$, the beam leaves with azimuth $\theta$ and ellipticity angle $\varepsilon$ given by

$$\theta=-\frac{\pi d}{\lambda}\,\mathrm{Re}\,\Delta n,\qquad \tan\varepsilon=-\tanh\frac{\Delta\mu\,d}{4},\qquad \sin2\varepsilon=\frac{T_+-T_-}{T_++T_-}.$$

The rotation follows from the dichroism spectrum:

$$\theta(\omega)=-\frac{\omega^2 d}{2\pi}\,\mathrm P\!\!\int_0^\infty\frac{\Delta\mu(\omega')\,d\omega'}{\omega'(\omega'^2-\omega^2)} .$$

For an isolated narrow Lorentzian line, $\theta$ passes through zero where $\Delta\mu$ peaks, and has its extrema one half-width to either side.

**Conventions.** Physical fields are real parts of amplitudes that vary as $e^{-i\omega t}$. The vacuum wavelength is $\lambda=2\pi c/\omega$. The circular unit vectors are $\mathbf e_\pm=(\hat{\mathbf x}\pm i\hat{\mathbf y})/\sqrt2$, and $\mathbf e_+$ carries angular momentum along $+z$. Absorption means $\mathrm{Im}\,n_\pm>0$, and the absorption coefficients are $\mu_\pm=(2\omega/c)\,\mathrm{Im}\,n_\pm$. $T_\pm$ is the transmitted intensity fraction of a beam with polarisation $\mathbf e_\pm$. The incident linear polarisation is along $x$; $\theta$ counts positive from $x$ towards $y$, and $\varepsilon$ is positive when $\mathbf e_+$ dominates.

**Premises.** The response is local and linear, the relative permeability is 1, the medium is invariant under rotations about $z$, and reflections at interfaces are left out.

## Problem 1. The circular waves

Show that the waves travelling along the magnetisation are circular, with $n_\pm^2=\epsilon_{xx}\pm i\epsilon_{xy}$, and that reversing the magnetisation exchanges $n_+$ and $n_-$.

**Solution.** Invariance under rotations about $z$ restricts the dielectric tensor to

$$\epsilon=\begin{pmatrix}\epsilon_{xx}&\epsilon_{xy}&0\\-\epsilon_{xy}&\epsilon_{xx}&0\\0&0&\epsilon_{zz}\end{pmatrix}.$$

For a plane wave $\mathbf E\,e^{i(n\omega z/c-\omega t)}$, Maxwell's equations give

$$n^2(\mathbf E-\hat{\mathbf z}E_z)=\epsilon\,\mathbf E .$$

The $z$ component reads $0=\epsilon_{zz}E_z$, so $E_z=0$ when $\epsilon_{zz}\neq0$. The transverse part is an eigenvalue problem. Acting on $(1,\pm i)$, the transverse block gives

$$\begin{pmatrix}\epsilon_{xx}&\epsilon_{xy}\\-\epsilon_{xy}&\epsilon_{xx}\end{pmatrix}\begin{pmatrix}1\\\pm i\end{pmatrix}=(\epsilon_{xx}\pm i\epsilon_{xy})\begin{pmatrix}1\\\pm i\end{pmatrix}.$$

The eigenvectors are therefore $\mathbf e_\pm$, and the eigenvalues are $n_\pm^2$.

The Onsager relation for a magnetised medium is $\epsilon_{xy}(-\mathbf M)=\epsilon_{yx}(\mathbf M)$. Here $\epsilon_{yx}=-\epsilon_{xy}$, so $\epsilon_{xy}$ is odd in $\mathbf M$, while the same relation makes $\epsilon_{xx}$ even. Reversal exchanges $n_+^2$ and $n_-^2$, and with them the two decaying waves. Both $\Delta n$ and $\Delta\mu$ change sign.

## Problem 2. Rotation and ellipticity

Show that the transmitted field is the incident field turned through a complex angle $\theta+i\eta$, where

$$\theta+i\eta=-\frac{\pi d}{\lambda}\Delta n,\qquad \tan\varepsilon=\tanh\eta .$$

**Solution.** The incident field is $\hat{\mathbf x}=(\mathbf e_++\mathbf e_-)/\sqrt2$. Each circular part acquires the factor $t_\pm=e^{i\omega n_\pm d/c}$. Hence

$$E_x=\frac{t_++t_-}{2},\qquad E_y=\frac{i(t_+-t_-)}{2}.$$

Separate the mean and the difference of the indices by

$$\bar t=e^{i\omega(n_++n_-)d/2c},\qquad \varphi=\frac{\omega d}{2c}\Delta n=\frac{\pi d}{\lambda}\Delta n,$$

so that $t_\pm=\bar t\,e^{\pm i\varphi}$. Then

$$(E_x,E_y)=\bar t\,(\cos\varphi,-\sin\varphi).$$

This is a rotation of $\hat{\mathbf x}$ through the complex angle $-\varphi=\theta+i\eta$. To read off the ellipse, introduce the real unit vectors $\mathbf u=(\cos\theta,\sin\theta)$ and $\mathbf v=(-\sin\theta,\cos\theta)$. The addition theorems give

$$\bigl(\cos(\theta+i\eta),\sin(\theta+i\eta)\bigr)=\cosh\eta\;\mathbf u+i\sinh\eta\;\mathbf v .$$

The factor $\bar t$ changes the size of the ellipse and the time origin, but not its shape or azimuth. The semi-axes are in the ratio $\cosh\eta:|\sinh\eta|$. Since $\cosh\eta>|\sinh\eta|$, the major axis lies along $\mathbf u$, at azimuth $\theta$. The signed axis ratio is $\tan\varepsilon=\tanh\eta$. Its sign agrees with the convention, because $\mathbf u+i\mathbf v=e^{-i\theta}(1,i)$ is proportional to $\mathbf e_+$.

The real part of $-\varphi$ gives the stated rotation. The imaginary part gives

$$\eta=-\frac{\pi d}{\lambda}\,\mathrm{Im}\,\Delta n=-\frac{\Delta\mu\,d}{4},$$

because $\mathrm{Im}\,\Delta n=\lambda\Delta\mu/4\pi$. An azimuth is defined modulo $\pi$; the formula selects the branch that grows continuously from zero with $d$.

## Problem 3. Both angles from intensities

Show that $\sin2\varepsilon$ is the asymmetry of the two circular transmissions. Show also that, with linear incident polarisation, the intensity $I(\alpha)$ behind an analyser at azimuth $\alpha$ obeys

$$\frac{I(\pi/4)-I(-\pi/4)}{I(\pi/4)+I(-\pi/4)}=\cos2\varepsilon\,\sin2\theta .$$

**Solution.** The circular transmissions are $T_\pm=|t_\pm|^2=e^{-\mu_\pm d}$. Division by their geometric mean gives

$$\frac{T_+-T_-}{T_++T_-}=\tanh\frac{(\mu_--\mu_+)d}{2}=\tanh2\eta .$$

On the other side,

$$\sin2\varepsilon=\frac{2\tan\varepsilon}{1+\tan^2\varepsilon}=\frac{2\tanh\eta}{1+\tanh^2\eta}=\tanh2\eta .$$

The two expressions agree. The ratio of the transmissions also gives the dichroism directly,

$$\Delta\mu\,d=\ln\frac{T_-}{T_+},$$

and any attenuation common to both helicities cancels.

For the analyser, project the transmitted field on azimuth $\alpha$. The squared modulus is

$$I(\alpha)=|\bar t|^2\left[\cosh^2\eta\cos^2(\alpha-\theta)+\sinh^2\eta\sin^2(\alpha-\theta)\right]=\frac{|\bar t|^2}{2}\left[\cosh2\eta+\cos2(\alpha-\theta)\right].$$

At $\alpha=\pm\pi/4$ the last cosine equals $\pm\sin2\theta$, so the normalised difference is $\sin2\theta/\cosh2\eta$. From $\sin2\varepsilon=\tanh2\eta$ and $|\varepsilon|<\pi/4$ follows $\cos2\varepsilon=1/\cosh2\eta$, which completes the proof.

Circular light thus determines the ellipticity. For $|\theta|<\pi/4$, where $\sin2\theta$ fixes $\theta$, the normalised difference measured with linear light determines the rotation once the ellipticity is known.

## Problem 4. Rotation from the dichroism spectrum

Let $n_\pm(\omega)$ be analytic in the upper half of the complex frequency plane, smooth on the real axis, and tend uniformly to 1 at infinity. Prove the principal-value formula for $\theta(\omega)$ in the Statement.

**Solution.** The real field and the real displacement are connected by a real response function of time. On the real frequency axis this means $\epsilon_{ij}(-\omega)=\epsilon_{ij}(\omega)^*$. Therefore

$$\epsilon_{xx}(-\omega)+i\epsilon_{xy}(-\omega)=\left[\epsilon_{xx}(\omega)-i\epsilon_{xy}(\omega)\right]^* .$$

The squares of $n_+(-\omega)$ and $n_-(\omega)^*$ are thus equal. Analyticity and the common limit 1 fix the relative sign, so

$$n_+(-\omega)=n_-(\omega)^*,\qquad \Delta n(-\omega)=-\Delta n(\omega)^* .$$

Negative frequency exchanges the helicities. As a result, $\mathrm{Re}\,\Delta n$ is odd in $\omega$ and $\mathrm{Im}\,\Delta n$ is even.

Now integrate $\Delta n(\omega')/(\omega'-\omega)$ along the real axis, passing above the pole on a small semicircle, and close the path with a large arc in the upper half-plane. The closed integral vanishes by Cauchy's theorem, and the large arc contributes nothing in the limit because $\Delta n\to0$. The small semicircle leaves

$$\mathrm P\!\!\int_{-\infty}^{\infty}\frac{\Delta n(\omega')}{\omega'-\omega}\,d\omega'=i\pi\,\Delta n(\omega).$$

Its imaginary part expresses $\mathrm{Re}\,\Delta n$ through $\mathrm{Im}\,\Delta n$. Since $\mathrm{Im}\,\Delta n$ is even, the contributions of $\omega'$ and $-\omega'$ combine with the kernel

$$\frac1{\omega'-\omega}-\frac1{\omega'+\omega}=\frac{2\omega}{\omega'^2-\omega^2},$$

and

$$\mathrm{Re}\,\Delta n(\omega)=\frac{2\omega}{\pi}\,\mathrm P\!\!\int_0^\infty\frac{\mathrm{Im}\,\Delta n(\omega')}{\omega'^2-\omega^2}\,d\omega' .$$

Insert $\mathrm{Im}\,\Delta n(\omega')=c\,\Delta\mu(\omega')/2\omega'$, then multiply by $-\omega d/2c$. This is the stated formula.

The sign can be read from the kernel. If $\Delta\mu$ is positive and confined to a band, the rotation is negative below the band and positive above it. It need not vanish where $\Delta\mu$ does.

## Problem 5. A single dichroic line

Take a line of centre $\omega_0$, half-width at half-maximum $\gamma\ll\omega_0$ and real strength $A$:

$$\Delta n=A\left[\frac1{\omega_0-\omega-i\gamma}-\frac1{\omega_0+\omega+i\gamma}\right].$$

Let $x=(\omega-\omega_0)/\gamma$, and let $P$ be the value of $\Delta\mu\,d$ at the line centre. Show that for $|\omega-\omega_0|\ll\omega_0$

$$\Delta\mu\,d=\frac{P}{1+x^2},\qquad \theta=\frac P4\,\frac{x}{1+x^2},$$

so that the extreme rotations are $\pm P/8$, at $x=\pm1$.

**Solution.** The poles lie at $\pm\omega_0-i\gamma$, below the real axis. The second term is the one required by $\Delta n(-\omega)=-\Delta n(\omega)^*$. Adding the two fractions gives

$$\Delta n=A\,\frac{2\omega(\omega_0^2-\gamma^2-\omega^2)+2i\gamma(\omega_0^2+\gamma^2+\omega^2)}{[(\omega-\omega_0)^2+\gamma^2]\,[(\omega+\omega_0)^2+\gamma^2]} .$$

At positive frequency the rotation of this line vanishes at $\omega=\sqrt{\omega_0^2-\gamma^2}$, which approaches $\omega_0$ as $\gamma/\omega_0\to0$.

For $\omega>0$ the second fraction has modulus below $1/\omega_0$, and the first has modulus $1/(\gamma\sqrt{1+x^2})$. Their ratio is below $\gamma\sqrt{1+x^2}/\omega_0$, which is small under the premises. The first fraction alone gives

$$\Delta n\simeq\frac A\gamma\,\frac{-x+i}{1+x^2}.$$

With the prefactors $\omega$ replaced by $\omega_0$, the dichroism is

$$\Delta\mu\,d=\frac{2\omega_0d}{c}\,\mathrm{Im}\,\Delta n=\frac{P}{1+x^2},\qquad P=\frac{2\omega_0dA}{c\gamma}.$$

The rotation is

$$\theta=-\frac{\omega_0d}{2c}\,\mathrm{Re}\,\Delta n=\frac{\omega_0dA}{2c\gamma}\,\frac{x}{1+x^2}=\frac P4\,\frac{x}{1+x^2}.$$

The derivative of $x/(1+x^2)$ is $(1-x^2)/(1+x^2)^2$. It vanishes at $x=\pm1$, where the function equals $\pm1/2$. This gives the extrema $\pm P/8$.

Since $\eta=-\Delta\mu\,d/4$, the two parts of the complex angle obey $\theta=-x\eta$. Eliminating $x$ yields

$$\theta^2+\left(\eta+\frac P8\right)^2=\left(\frac P8\right)^2 .$$

As the photon energy crosses the line, the complex angle traces a circle through the origin. The point opposite the origin is the dichroism peak, where the rotation is zero.

## Problem 6. A Co/Pt multilayer with perpendicular magnetisation

A model Co/Pt multilayer has an assumed 20 repeats, each with an assumed Co thickness of 0.8 nm. It is magnetised along its normal, taken as $+z$, and the beam enters along that normal. The model places one dichroic line of Co at an assumed photon energy of 780 eV with an assumed half-width of 0.8 eV. The Pt layers are assumed to have an index independent of helicity near this line.

Made-up readings at the line centre are $T_+=$ 0.26 and $T_-=$ 0.34. Find the ellipticity at the line centre, the extreme rotations, and the analyser signal at the upper extremum.

**Solution.** *Reduction to one thickness.* Perpendicular magnetisation and normal incidence make the beam parallel to $\mathbf M$ in every layer, so both circular waves keep their polarisation through the stack. With interface reflections left out, the layer phases add:

$$t_\pm=\exp\left[\frac{i\omega}{c}N\left(n_\pm^{\rm Co}t_{\rm Co}+n^{\rm Pt}t_{\rm Pt}\right)\right].$$

The Pt term is common to $t_+$ and $t_-$. It lowers both transmissions by the same factor and leaves $\theta$ and $\varepsilon$ unchanged. The thickness in the preceding formulas is therefore $d=Nt_{\rm Co}=$ 16.0 nm, and the Pt thickness is not needed.

*Dichroism at the centre.* The readings give

$$P=\ln\frac{T_-}{T_+},$$

which is 0.268. Dividing by $d$ gives $\Delta\mu=$ 0.0168 nm⁻¹ for the Co layers. The wavelength at the line centre is 1.59 nm, so $\mathrm{Im}\,\Delta n=\lambda\Delta\mu/4\pi$ is 0.00212.

*Ellipticity at the centre.* The transmission asymmetry is −0.133. Half its arcsine is $\varepsilon=$ −3.83°. The negative sign means that $\mathbf e_-$ dominates the transmitted beam, in accordance with $T_->T_+$. The rotation is zero here in the narrow-line formula.

*Rotation.* The extrema $\pm P/8$ are −1.92° at 779.2 eV and 1.92° at 780.8 eV. The line shape gives the following values.

| $x$ | photon energy (eV) | $\theta$ (degrees) | $\varepsilon$ (degrees) |
|---|---|---|---|
| −3 | 777.6 | −1.15 | −0.384 |
| −1 | 779.2 | −1.92 | −1.92 |
| 0 | 780.0 | 0 | −3.83 |
| 1 | 780.8 | 1.92 | −1.92 |
| 3 | 782.4 | 1.15 | −0.384 |

The rotation is odd about the line centre and the ellipticity is even. Because $\theta=-x\eta$, the rotation outlasts the dichroism in the wings: at $x=\pm3$ its magnitude is three times $|\eta|$.

At the upper extremum, the full two-term line of Problem 5, propagated with the circular amplitudes of Problem 2, gives a rotation that differs from $P/8$ by 0.21 percent.

*Analyser signal.* At $x=1$ the complex angle has $\theta=P/8$ and $\eta=-P/8$. Problem 3 then gives

$$\frac{I(\pi/4)-I(-\pi/4)}{I(\pi/4)+I(-\pi/4)}=\frac{\sin(P/4)}{\cosh(P/4)},$$

which is 0.0669.

*Reversal of the magnetisation.* By Problem 1, reversal changes the sign of $\Delta n$, hence of $\theta$, $\varepsilon$ and the analyser signal. At the upper extremum the major axis turns by $P/4$ in magnitude between the two magnetic states, which is 3.84°. At the line centre the major axis stays in place and the handedness of the ellipse reverses.